# Why the Joy-Luo Stopping Power Can Still Change Sign: a numerical check

```python
"""Joy-Luo electron stopping power and its sign.

Result under test:
    S(E) = (C/E) * ln(a*(E + k*J)/J),   dE/ds = -S(E)
changes sign at E0 = (1/a - k)*J and is positive for all E > 0
if and only if k >= 1/a.
E: electron kinetic energy (eV); s: path length (nm)
J: mean excitation energy (eV); a: prefactor 1.166; k: Joy-Luo constant
C = 2*pi*e^4*N*Z (eV^2/nm); N: atomic density; Z: atomic number
Niobium inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

a = 1.166
k_joy = 0.85
J = 430.0
Z = 41
density = 8.6          # g/cm^3
molar_mass = 92.9      # g/mol
beam_energy = 30000.0  # eV
film = 100.0           # nm
cutoff = 50.0          # eV

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # e^2, eV nm
atoms = density / molar_mass * const.N_A * 1e-21          # per nm^3
C = 2 * np.pi * coulomb**2 * atoms * Z


def log_factor(E, k=k_joy):
    return np.log(a * (E + k * J) / J)


def stopping(E, k=k_joy):
    return C / E * log_factor(E, k)


# --- Origin of the logarithm: oscillators, exact lower momentum limit ---
weights = np.array([0.3, 0.7])
frequencies = np.array([0.4, 3.0])     # arbitrary common energy unit
mean_excitation = np.exp(np.sum(weights * np.log(frequencies)))


def exchange_loss(W, E):
    """Loss-weighted collision kernel of two identical particles."""
    return W * (1 / W**2 + 1 / (E - W)**2 - 1 / (W * (E - W)))


def oscillator_log(E):
    total = 0.0
    for weight, w in zip(weights, frequencies):
        if E <= w:
            continue
        q_min = np.sqrt(2 * E) - np.sqrt(2 * (E - w))
        soft = quad(lambda Q: 1 / Q, q_min**2 / 2, w, limit=300)[0]
        hard = 0.0
        if E / 2 > w:
            hard = quad(exchange_loss, w, E / 2, args=(E,), limit=300)[0]
        total += 0.5 * weight * (soft + hard)
    return total


def bethe_asymptote(E):
    return np.log(np.sqrt(np.e / 2) * E / mean_excitation)


error_3 = abs(oscillator_log(1e3) - bethe_asymptote(1e3))
error_4 = abs(oscillator_log(1e4) - bethe_asymptote(1e4))
assert error_4 < 1e-3 and error_4 < 0.2 * error_3
assert all(oscillator_log(E) >= 0 for E in np.geomspace(0.01, 100, 40))
model_low, asymptote_low = oscillator_log(1.0), bethe_asymptote(1.0)
assert model_low > 0 > asymptote_low

# --- Sign change, found numerically from the definition ---
E0 = (1 / a - k_joy) * J
root_numeric = brentq(log_factor, 1e-6, J, xtol=1e-12)
assert abs(root_numeric / E0 - 1) < 1e-9
root_bethe = brentq(lambda E: log_factor(E, 0.0), 1.0, 2 * J)
assert abs(root_bethe - root_numeric - k_joy * J) < 1e-7
root_k80 = brentq(lambda E: log_factor(E, 0.80), 1e-6, J)
root_exact_a = (np.sqrt(2 / np.e) - k_joy) * J

# --- Criterion on k and the three shapes at low energy ---
k_critical = 1 / a
energies = J * np.geomspace(1e-7, 100, 2000)
assert np.all(log_factor(energies, k_critical + 1e-4) > 0)
assert np.any(log_factor(energies, k_critical - 1e-4) < 0)
finite_limit = C * a / J
assert abs(stopping(1e-6 * J, k_critical) / finite_limit - 1) < 1e-5
assert np.all(np.diff(stopping(energies, 0.86)) < 0)
tiny = 1e-7 * J
assert abs(tiny * stopping(tiny, 0.86) / (C * np.log(a * 0.86)) - 1) < 1e-3

b = a * k_joy
u_max = float(np.real(-b / lambertw(-b / np.e, 0)))
E_max = J / a * (u_max - b)
S_max = C * a / (J * u_max)
search = minimize_scalar(lambda E: -stopping(E), bounds=(5, 400),
                         method="bounded", options={"xatol": 1e-7})
assert abs(search.x / E_max - 1) < 1e-5
assert abs(-search.fun / S_max - 1) < 1e-9

# --- The root attracts from both sides ---
slope = C * a / (J * E0)
dE = 1e-4 * E0
slope_numeric = (stopping(E0 + dE) - stopping(E0 - dE)) / (2 * dE)
assert abs(slope_numeric / slope - 1) < 1e-5
for start in (0.5 * E0, 10 * E0):
    run = solve_ivp(lambda s, y: -stopping(y), (0, 2), [start],
                    method="Radau", rtol=1e-9, atol=1e-10)
    assert run.success and abs(run.y[0, -1] / E0 - 1) < 1e-5
assert stopping(0.5 * E0) < 0


def path(E_low, E_high):
    """Path length for slowing down, with ln(E - E0) as variable."""
    def integrand(t):
        return np.exp(t) / stopping(E0 + np.exp(t))
    return quad(integrand, np.log(E_low - E0), np.log(E_high - E0),
                limit=300)[0]


decade = path(E0 * (1 + 1e-5), E0 * (1 + 1e-4))
assert abs(decade * slope / np.log(10) - 1) < 1e-3
path_cutoff = path(cutoff, beam_energy)
tail_3 = path(E0 * (1 + 1e-3), cutoff)
tail_6 = path(E0 * (1 + 1e-6), cutoff)
assert abs((tail_6 - tail_3) / (3 * decade) - 1) < 1e-2

# --- Explicit fixed steps ---
step_limit = 2 / slope


def deviation_growth(step):
    E = E0 * (1 + 1e-3)
    for _ in range(10):
        E -= step * stopping(E)
    return abs(E - E0) / (1e-3 * E0)


assert deviation_growth(0.8 * step_limit) < 0.1
assert deviation_growth(1.25 * step_limit) > 10
coarse_step = 0.5
coarse = [cutoff]
while coarse[-1] > -k_joy * J and len(coarse) < 200:
    coarse.append(coarse[-1] - coarse_step * stopping(coarse[-1]))
assert coarse[2] < 0 and coarse[-1] <= -k_joy * J

# --- Effects left out, for the same film and beam ---
rest = const.m_e * const.c**2 / const.e


def relativistic_stopping(T):
    tau = T / rest
    beta2 = 1 - 1 / (1 + tau)**2
    F = (1 - beta2) * (1 + tau**2 / 8 - (2 * tau + 1) * np.log(2))
    bracket = np.log((T / J)**2 * (1 + tau / 2)) + F
    return C / (rest * beta2) * bracket


assert abs(relativistic_stopping(1e3) / stopping(1e3, 0.0) - 1) < 0.01
S_beam = stopping(beam_energy)
S_bethe = stopping(beam_energy, 0.0)
relativity = relativistic_stopping(beam_energy) / S_bethe - 1

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
k2 = 2 * beam_energy / hartree
screening = (Z**(1 / 3) / 0.885)**2 / (2 * k2)
angular = quad(lambda t: t / (t + screening)**2, 0, 2,
               points=[screening, 0.1], limit=300)[0]
transport_mfp = 1 / (atoms * 2 * np.pi * Z**2 / k2**2 * angular * bohr**2)
assert transport_mfp < path_cutoff

second_moment = quad(lambda W: W * exchange_loss(W, beam_energy),
                     0, beam_energy / 2)[0]
straggling = np.sqrt(film * C / (2 * beam_energy) * second_moment)
mean_loss = film * S_beam


def fermi_energy(electrons):
    n = electrons * atoms * 1e27
    return (const.hbar**2 * (3 * np.pi**2 * n)**(2 / 3)
            / (2 * const.m_e * const.e))


plasmon = const.hbar * np.sqrt(5 * atoms * 1e27 / (const.epsilon_0
                                                   * const.m_e))
thermal = const.k * 300 / const.e
assert E0 < fermi_energy(1) < fermi_energy(5)
assert thermal < E0 < plasmon

print(f"prefactor a, constant k: {a}, {k_joy}")
print(f"sqrt(e/2): {np.sqrt(np.e / 2):.5f}")
print(f"critical k = 1/a: {k_critical:.5f}")
print(f"a*k and ln(a*k): {b:.5f}, {np.log(b):.5f}")
print(f"crossing E0/J: {root_numeric / J:.5f}")
print(f"crossing E0/J with a = sqrt(e/2): {root_exact_a / J:.5f}")
print(f"oscillator test, mean excitation: {mean_excitation:.3f} units")
print(f"oscillator model log at E = 1 unit: {model_low:.4f}")
print(f"its high-energy log at E = 1 unit: {asymptote_low:.4f}")
print(f"model minus asymptote, size at E = 1e3, 1e4 units: "
      f"{error_3:.1e}, {error_4:.1e}")
print(f"Nb inputs: Z = {Z}, density = {density} g/cm3, "
      f"M = {molar_mass} g/mol, J = {J:.0f} eV")
print(f"atomic density: {atoms:.2f} per nm3")
print(f"C: {C:.4e} eV2/nm")
print(f"Bethe crossing (k = 0): {root_bethe:.1f} eV")
print(f"shift k*J: {k_joy * J:.1f} eV")
print(f"Joy-Luo crossing E0 (k = 0.85): {root_numeric:.3f} eV")
print(f"crossing for k = 0.80: {root_k80:.2f} eV")
print(f"S at E0/2: {stopping(E0 / 2):.2f} eV/nm")
print(f"maximum of S: {S_max:.2f} eV/nm at {E_max:.2f} eV")
print(f"S(0+) at critical k: {finite_limit:.2f} eV/nm")
print(f"S at 50 eV, k = 0.85: {stopping(cutoff):.2f} eV/nm")
print(f"S at 50 eV, critical k: {stopping(cutoff, k_critical):.2f} eV/nm")
print(f"S at 50 eV, k = 0.80: {stopping(cutoff, 0.80):.2f} eV/nm")
print(f"slope S'(E0): {slope:.2f} per nm")
print(f"relaxation length 1/S'(E0): {1 / slope:.4f} nm")
print(f"path per decade of approach: {decade:.4f} nm")
print(f"beam energy: {beam_energy / 1000:.0f} keV")
print(f"path from beam energy to 50 eV: {path_cutoff:.1f} nm")
print(f"path from 50 eV to E0*(1+1e-3): {tail_3:.3f} nm")
print(f"path from 50 eV to E0*(1+1e-6): {tail_6:.3f} nm")
print(f"stable explicit step below: {step_limit:.4f} nm")
print(f"coarse step: {coarse_step} nm; first energies: "
      + ", ".join(f"{E:.1f}" for E in coarse[:4]) + " eV")
print(f"coarse steps until log undefined: {len(coarse) - 1}")
print(f"S at 30 keV, Joy-Luo: {S_beam:.3f} eV/nm")
print(f"Joy-Luo change of Bethe S at 30 keV: "
      f"{100 * (S_beam / S_bethe - 1):.2f} %")
print(f"relativistic change of Bethe S at 30 keV: {100 * relativity:.2f} %")
print(f"nonrelativistic Born transport mean free path, 30 keV: {transport_mfp:.0f} nm")
print(f"path to 50 eV / that Born transport path: {path_cutoff / transport_mfp:.1f}")
print(f"mean loss over {film:.0f} nm of path: {mean_loss:.0f} eV")
print(f"rms straggling over that path, free electrons: {straggling:.0f} eV")
print(f"Fermi energy, 1 electron per atom: {fermi_energy(1):.2f} eV")
print(f"Fermi energy, 5 electrons per atom: {fermi_energy(5):.2f} eV")
print(f"plasmon energy, 5 electrons per atom: {plasmon:.1f} eV")
print(f"thermal energy at 300 K: {thermal:.4f} eV")
print("all assertions hold")
```

Output:

```
prefactor a, constant k: 1.166, 0.85
sqrt(e/2): 1.16582
critical k = 1/a: 0.85763
a*k and ln(a*k): 0.99110, -0.00894
crossing E0/J: 0.00763
crossing E0/J with a = sqrt(e/2): 0.00776
oscillator test, mean excitation: 1.639 units
oscillator model log at E = 1 unit: 0.3383
its high-energy log at E = 1 unit: -0.3407
model minus asymptote, size at E = 1e3, 1e4 units: 5.5e-04, 5.5e-05
Nb inputs: Z = 41, density = 8.6 g/cm3, M = 92.9 g/mol, J = 430 eV
atomic density: 55.75 per nm3
C: 2.9778e+04 eV2/nm
Bethe crossing (k = 0): 368.8 eV
shift k*J: 365.5 eV
Joy-Luo crossing E0 (k = 0.85): 3.282 eV
crossing for k = 0.80: 24.78 eV
S at E0/2: -80.93 eV/nm
maximum of S: 71.06 eV/nm at 53.57 eV
S(0+) at critical k: 80.75 eV/nm
S at 50 eV, k = 0.85: 71.04 eV/nm
S at 50 eV, critical k: 75.72 eV/nm
S at 50 eV, k = 0.80: 39.39 eV/nm
slope S'(E0): 24.60 per nm
relaxation length 1/S'(E0): 0.0406 nm
path per decade of approach: 0.0936 nm
beam energy: 30 keV
path from beam energy to 50 eV: 3939.7 nm
path from 50 eV to E0*(1+1e-3): 0.988 nm
path from 50 eV to E0*(1+1e-6): 1.269 nm
stable explicit step below: 0.0813 nm
coarse step: 0.5 nm; first energies: 50.0, 14.5, -16.3, -66.1 eV
coarse steps until log undefined: 9
S at 30 keV, Joy-Luo: 4.378 eV/nm
Joy-Luo change of Bethe S at 30 keV: 0.28 %
relativistic change of Bethe S at 30 keV: 7.94 %
nonrelativistic Born transport mean free path, 30 keV: 549 nm
path to 50 eV / that Born transport path: 7.2
mean loss over 100 nm of path: 438 eV
rms straggling over that path, free electrons: 791 eV
Fermi energy, 1 electron per atom: 5.32 eV
Fermi energy, 5 electrons per atom: 15.56 eV
plasmon energy, 5 electrons per atom: 19.6 eV
thermal energy at 300 K: 0.0259 eV
all assertions hold
```
